# Decay of the Indium Tail Behind a Segregating Quantum Well

## Problem

An InGaAs quantum well is grown on GaAs (001), one atomic layer at a time. Indium tends to stay at the growing surface. When a layer is covered by the next one, each indium atom in it exchanges places with a gallium atom of the new layer and so moves up, with probability \(R=0.80\). Otherwise it is buried and stays where it is. Each layer is \(d=0.283\) nm thick. The indium supply provides a fraction \(x_0=0.10\) of the group-III atoms during \(N=20\) layers and is then shut off, while the growth of GaAs continues.

(a) Estimate by scaling the length over which the indium composition decays after the shut-off.

(b) Solve the layer-by-layer model exactly and find the e-folding length \(\lambda\) of the tail.

(c) What share of the indium ends up beyond the intended edge of the well?

Take \(R\) to be the same for every atom and every layer, whatever the composition. Neglect desorption, diffusion of buried atoms and differences in layer thickness. The value \(R=0.80\) is to be read as exact.

## First estimate by scaling

Let \(a\) be the amount of indium in the surface layer, in monolayers (one monolayer fills all group-III sites of a layer). After the shut-off no indium arrives. Each new layer advances the surface by \(d\) and leaves behind the fraction \(1-R\) of \(a\). If \(a\) changes little from one layer to the next, the difference per layer may be replaced by a derivative with respect to the height \(z\):

\[
\frac{da}{dz}\approx-\frac{1-R}{d}\,a .
\]

The solution is an exponential with decay length

\[
\lambda_{\rm est}=\frac{d}{1-R}=\frac{0.283\ \text{nm}}{0.20}=1.415\ \text{nm}.
\]

The buried composition is a fixed fraction of \(a\), so it decays over the same length. The estimate requires \(1-R\ll1\). Here a fifth of the indium is lost in each step, so an error of some ten per cent would be no surprise.

## Exact solution

**Balance for one layer.** Let \(s_{n-1}\) be the amount that moves up into layer \(n\) from below, with \(s_0=0\), and let \(u_n\) be the amount supplied from the beam: \(u_n=x_0\) for \(n\le N\), and zero afterwards. Layer \(n\) then holds, before it is covered,

\[
a_n=s_{n-1}+u_n .
\]

When it is covered, the part \(s_n=Ra_n\) moves up and the part \(x_n=(1-R)a_n\) is buried. This \(x_n\) is the final indium fraction of layer \(n\). Since \(s_{n-1}=Ra_{n-1}\),

\[
a_n=Ra_{n-1}+u_n ,\qquad a_0=0 .
\]

**Inside the well.** With \(u_n=x_0\), repeated insertion gives a geometric sum:

\[
a_n=x_0\left(1+R+\dots+R^{n-1}\right)=x_0\,\frac{1-R^n}{1-R}.
\]

Multiplication by \(1-R\) yields

\[
x_n=x_0\left(1-R^n\right),\qquad n\le N .
\]

The first layer therefore contains an indium fraction of only \(0.10\times0.20=0.020\). The composition rises to 0.0893 in layer 10 and to 0.0988 in layer 20. The lower edge of the well is smeared as well, because the floating population must first build up.

**Behind the well.** For \(n>N\) the supply is zero and the balance reduces to \(a_n=Ra_{n-1}\). Multiplying both sides by \(1-R\) gives \(x_n=Rx_{n-1}\). This already holds for the first layer of the tail, \(n=N+1\), so that

\[
x_{N+m}=x_N R^m=x_0\left(1-R^N\right)R^m,\qquad m\ge0 .
\]

The composition is defined only at whole layers. The exponential through these points, as a function of the distance \(md\) from layer \(N\), has the e-folding length \(\lambda\) fixed by

\[
R^m=e^{-md/\lambda}.
\]

Taking the logarithm gives \(m\ln R=-md/\lambda\). Dividing by \(-m\) and using \(-\ln R=\ln(1/R)\), we find

\[
\boxed{\lambda=\frac{d}{\ln(1/R)}}
\]

and, with the numbers of the problem,

\[
\lambda=\frac{0.283\ \text{nm}}{0.2231}=1.27\ \text{nm},
\]

or 4.48 layers. Neither \(x_0\) nor \(N\) enters: in this model they set the height of the tail and leave its decay length unchanged.

The layer values show the same thing. From layer 20 onward the indium fractions are 0.0988, 0.0791, 0.0633, 0.0506, 0.0405 and 0.0324, each 0.80 times the one before. The value \(x_{20}/e=0.0364\) is passed between the fourth and the fifth layer of the tail.

The result can also be reached without the balance equation, by following individual atoms. In a random trial with 400 000 indium atoms supplied to each of the 20 layers, every surface atom was moved up with probability 0.80 at each step. An exponential fitted to the numbers buried in layers 20 to 44 had an e-folding length of 1.270 nm, within 0.2 % of the formula's 1.268 nm.

**Indium beyond the edge.** The tail contains

\[
\sum_{m=1}^{\infty}x_0(1-R^N)R^m
=x_0(1-R^N)\frac{R}{1-R}
=Ra_N=s_N ,
\]

which is the amount that moves up out of the last well layer when the first GaAs layer covers it, as conservation of indium demands. Its value is 0.395 monolayer. The total supply is \(Nx_0=2.0\) monolayers, so the share beyond the intended edge is \(0.395/2.0=19.8\,\%\).

## Comparison of the two

The scaling estimate of 1.415 nm is 12 % above the exact 1.268 nm. The ratio of the two lengths shows where the excess comes from. With \(p=1-R\) and the series \(-\ln(1-p)=p+p^2/2+p^3/3+\dots\),

\[
\frac{\lambda_{\rm est}}{\lambda}=\frac{\ln(1/R)}{1-R}
=\frac{-\ln(1-p)}{p}=1+\frac p2+\frac{p^2}{3}+\dots
\]

For \(p=0.20\) the first correction is 10 % and the second 1.3 %. The estimate becomes accurate for strong segregation, \(R\to1\), where the tail extends over many layers and the derivative is a fair substitute for the difference.

In the opposite limit, \(R\to0\), it fails. The estimate tends to \(d\), whereas the exact \(\lambda\) tends to zero. The relative gap between the two lengths widens steadily as the tail gets shorter: at \(R=1/e\) the exact result is \(\lambda=d\), and the estimate is already more than half as large again.

Another natural estimate is the mean distance that an indium atom rides upward before it is buried. An atom moves up \(j\) times and is then buried with probability \((1-R)R^j\). Differentiating \(\sum_j R^j=1/(1-R)\) with respect to \(R\) and multiplying by \(R\) gives \(\sum_j jR^j=R/(1-R)^2\). The mean ride is therefore

\[
d\,(1-R)\sum_{j=0}^{\infty}jR^j=\frac{dR}{1-R}=1.132\ \text{nm},
\]

which is 11 % below \(\lambda\).

The three lengths are related in a simple way. Take a continuous random distance \(X\) with probability density \(e^{-X/\lambda}/\lambda\), whose mean is \(\lambda\). The probability that \(X\) lies between \(jd\) and \((j+1)d\) is

\[
e^{-jd/\lambda}-e^{-(j+1)d/\lambda}=R^j-R^{j+1}=(1-R)R^j ,
\]

the same as the probability of a ride of \(j\) layers. Rounding \(X\) down to a whole number of layers therefore gives the ride, with mean \(dR/(1-R)\). Rounding up adds one layer and gives the mean \(dR/(1-R)+d=d/(1-R)\), which is the scaling estimate. Hence, for every \(0<R<1\),

\[
\frac{dR}{1-R}<\lambda<\frac{d}{1-R}.
\]

## How far the number can be trusted

**Precision of \(R\).** If 0.80 were a rounded value, \(R\) could lie anywhere between 0.795 and 0.805, and \(\lambda\) between 1.23 and 1.30 nm. The third digit of 1.27 nm is meaningful only because \(R\) was taken as exact.

**The real case.** The parameters resemble molecular-beam epitaxy of InGaAs wells at about 770 K and one layer per second. The thickness \(d\) is half the lattice constant of GaAs, and \(R\) near 0.8 is a roughly typical value for such growth. One assumption open to doubt is that \(R\) does not depend on composition. At the end of the well the constant-\(R\) balance puts \(a_N=s_N/R\), about half a monolayer of indium, in the surface layer. At such a coverage the atoms compete for sites.

A simple model of this competition lets the new surface layer (indium fraction \(y_s\)) and the layer beneath it (\(y_b\)) reach exchange equilibrium:

\[
\frac{y_s}{y_b}=K\,\frac{1-y_s}{1-y_b}.
\]

For dilute indium the right-hand side is \(K\), and the surface keeps the share \(K/(1+K)\). Setting this equal to \(R\) gives \(K=R/(1-R)=4\). On a crowded surface \(y_s>y_b\), the last factor is below one, and a larger share is buried. As the surface empties, this share falls back to \(1-R\). The buried composition then drops for two reasons, less indium and a smaller buried share, so the early tail is steeper. Less indium also passes the edge of the well than the 19.8 % found with constant \(R\).

For the present well the local e-folding length between layers 21 and 22 is 0.94 nm, 26 % below the constant-\(R\) value; the first step, from layer 20 to layer 21, is steeper still, about 0.85 nm. It is 1.23 nm between layers 31 and 32 and 1.27 nm between layers 51 and 52. In this model, then, 1.27 nm describes the dilute part of the tail and not its first few layers. The model in turn assumes that exchange is fast enough to reach equilibrium, which may fail at low temperature or high growth rate.

**Temperature.** In the same exchange model \(K=e^{E/k_BT}\), and \(K=4\) at 770 K corresponds to \(E=0.092\) eV. This is a matched parameter, not a measured energy. With \(E\) held fixed, the dilute decay length is 1.31 nm at 750 K and 1.23 nm at 790 K. This decrease holds only while the exchange reaches equilibrium. Where the exchange is too slow for that, heating speeds it up and can lengthen the tail instead.

**Smaller effects.** The following sizes rest on rough material parameters.

- Desorption, with a barrier of 2.5 eV and an attempt rate of \(10^{13}\) s\(^{-1}\), removes a fraction \(4.3\times10^{-4}\) of the floating indium per layer and shortens \(\lambda\) by 0.2 %. The rate is exponential in the barrier: with 2.3 eV the shortening would be about 4 %.
- Strain makes the indium-bearing layers thicker than GaAs. To first order the relative thickening is \(xf(1+2C_{12}/C_{11})\), where \(f\) is the misfit of InAs on GaAs: \(xf\) comes from the larger lattice of the alloy, and the rest from its expansion along the growth direction when it is compressed in the plane. With \(f=0.07\), \(C_{12}/C_{11}=0.45\) and \(x=0.079\), the first tail layer is 1.1 % thicker, and the local decay length there grows by about one per cent.
- Bulk interdiffusion, with a diffusivity of \(6.9\times10^{-24}\) cm\(^2\)/s extrapolated to 770 K, spreads the profile by about \(3\times10^{-4}\) nm in 60 s, far less than one layer.

With these inputs, site competition outweighs desorption, strain and interdiffusion near the well. More than about ten layers behind the well, where the indium is dilute, an error of 0.005 in \(R\), or of 20 K in the growth temperature, changes \(\lambda\) by about 3 %, which with these inputs is as large as any of these effects or larger. The 3 % for temperature holds only for exchange in equilibrium. If the exchange is limited by its rate, which is thermally activated, the same 20 K can change \(\lambda\) by tens of per cent and in the opposite direction, so this figure is not an error bar for a real growth. The full set of values is in the numerical output.

## Computed results

```
segregation probability R: 0.80
layer thickness d: 0.283 nm
supplied indium fraction x0: 0.10
layers with indium N: 20
intended well width: 5.66 nm
growth temperature: 770 K
time per layer: 1.0 s
ln(1/R): 0.2231
e-folding length in layers: 4.481
e-folding length, formula: 1.2682 nm
1/e depth, iterated balance: 1.2682 nm
e-folding length, random atoms: 1.2703 nm
largest count deviation: 2.71 std. deviations
length for R = 0.795: 1.234 nm
length for R = 0.805: 1.305 nm
mean upward ride: 1.132 nm
derivative approximation d/(1-R): 1.415 nm
indium fraction in layer 1: 0.02000
indium fraction in layer 2: 0.03600
indium fraction in layer 5: 0.06723
indium fraction in layer 10: 0.08926
indium fraction in layer 20: 0.09885
indium fraction in layer 21: 0.07908
indium fraction in layer 22: 0.06326
indium fraction in layer 23: 0.05061
indium fraction in layer 24: 0.04049
indium fraction in layer 25: 0.03239
indium fraction in layer 30: 0.01061
floating indium at end of well: 0.3954 ML
indium beyond well edge: 19.8 %
site-limited length, start of tail: 0.938 nm
site-limited length, 10 layers later: 1.234 nm
site-limited length, 30 layers later: 1.268 nm
matched exchange energy: 0.0920 eV
length if 20 K colder: 1.311 nm
length if 20 K hotter: 1.229 nm
rough desorption barrier: 2.5 eV
rough attempt rate: 1e+13 1/s
desorbed share per layer: 4.3e-04
length change by desorption: -0.19 %
rough misfit InAs on GaAs: 0.07
rough elastic ratio C12/C11: 0.45
thickening of first tail layer: 1.05 %
rough diffusivity at 1120 K: 1e-16 cm2/s
rough diffusion barrier: 3.5 eV
diffusivity at growth temperature: 6.9e-24 cm2/s
diffusion spread in 60 s: 2.9e-04 nm
```
